# Quasiparticle effective mass at a nondegenerate band extremum: a numerical check

```python
"""
Result under test: at an extremum of a quasiparticle band E(k), with
E = eps(k) + Sigma(k, E) and a diagonal self-energy Sigma,
    1/m* = Z * (1/m_bare + d2Sigma/dk2 at fixed frequency / hbar^2),
    Z = 1 / (1 - dSigma/domega).
eps: bare band; m_bare: its mass; omega: frequency as an energy.
Part 1 uses exact diagonalization of small model Hamiltonians (atomic units).
Part 2 treats an electron coupled to polar phonons in a one-phonon
approximation, with rough GaN parameters.
There energies are in phonon energies and wave vectors in
sqrt(2 m_bare omega_LO / hbar), so that the bare band is k^2.
alpha: coupling constant; kappa2: emission threshold minus frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, root


def gradient(function, point, step=1e-4):
    point = np.asarray(point, float)
    shifts = step * np.eye(len(point))
    return np.array([(function(point + s) - function(point - s)) / (2 * step)
                     for s in shifts])


def hessian(function, point, step=1e-3):
    point = np.asarray(point, float)
    shifts = step * np.eye(len(point))
    return np.array([[(function(point + a + b) - function(point + a - b)
                       - function(point - a + b) + function(point - a - b))
                      / (4 * step**2) for b in shifts] for a in shifts])


# Part 1: one visible band coupled to two hidden levels, two-dimensional k
def bare_band(k):
    x, y = k
    return 0.5 * x**2 + 0.9 * y**2 + 0.2 * x * y + 0.1 * x + 0.05 * x**3


def hidden_levels(k):
    x, y = k
    energies = np.array([1.5 + 0.3 * x - 0.1 * y**2,
                         2.2 - 0.4 * y + 0.2 * x**2])
    couplings = np.array([0.5 + 0.2 * x, 0.3 + 0.3 * y - 0.1 * x**2])
    return energies, couplings


def full_matrix(k):
    energies, couplings = hidden_levels(k)
    matrix = np.diag(np.concatenate(([bare_band(k)], energies)))
    matrix[0, 1:] = couplings
    matrix[1:, 0] = couplings
    return matrix


def exact_band(k):
    return np.linalg.eigvalsh(full_matrix(k))[0]


def bare_plus_sigma(k_and_omega):
    k, omega = k_and_omega[:2], k_and_omega[2]
    energies, couplings = hidden_levels(k)
    return bare_band(k) + np.sum(couplings**2 / (omega - energies))


def curvature_pieces(k):
    point = np.append(k, exact_band(k))
    first = gradient(bare_plus_sigma, point)
    second = hessian(bare_plus_sigma, point)
    weight = 1 / (1 - first[2])
    slope = weight * first[:2]
    short = weight * second[:2, :2]
    mixed = np.outer(second[:2, 2], slope)
    full = short + weight * (mixed + mixed.T
                             + second[2, 2] * np.outer(slope, slope))
    return weight, slope, short, full


solution = root(lambda k: gradient(exact_band, k), [0.0, 0.0], tol=1e-10)
k_min = solution.x
assert np.linalg.norm(gradient(exact_band, k_min)) < 1e-8
exact_hessian = hessian(exact_band, k_min)
assert np.all(np.linalg.eigvalsh(exact_hessian) > 0)
z_model, slope_min, short_min, full_min = curvature_pieces(k_min)
eigenvector = np.linalg.eigh(full_matrix(k_min))[1][:, 0]
assert abs(z_model - eigenvector[0]**2) < 1e-6
assert np.allclose(short_min, exact_hessian, atol=2e-5)
k_bare = root(lambda k: gradient(bare_band, k), [0.0, 0.0], tol=1e-10).x
assert np.linalg.norm(k_min - k_bare) > 1e-2
bare_hessian = hessian(bare_band, k_min)
sigma_hessian = short_min / z_model - bare_hessian
misread = z_model * bare_hessian + sigma_hessian
assert np.max(np.abs(misread - exact_hessian)) > 1e-3

k_away = k_min + np.array([0.4, 0.3])
_, slope_away, short_away, full_away = curvature_pieces(k_away)
exact_away = hessian(exact_band, k_away)
assert np.allclose(slope_away, gradient(exact_band, k_away), atol=1e-6)
assert np.allclose(full_away, exact_away, atol=2e-5)
assert np.max(np.abs(short_away - exact_away)) > 1e-3


# A hidden level that also mixes two visible bands: off-diagonal Sigma
V1, V2, HIDDEN, UPPER = 0.5, 0.6, 2.0, 3.0


def mixed_band(k):
    x = k[0]
    return np.linalg.eigvalsh(np.array([
        [0.5 * x**2, 0.0, V1],
        [0.0, UPPER + 0.3 * x**2, V2 * x],
        [V1, V2 * x, HIDDEN]]))[0]


e_mixed = mixed_band([0.0])
z_mixed = 1 / (1 + V1**2 / (e_mixed - HIDDEN)**2)
diagonal_only = z_mixed * 1.0
sigma12_slope = V1 * V2 / (e_mixed - HIDDEN)
with_mixing = diagonal_only + 2 * z_mixed * sigma12_slope**2 / (e_mixed - UPPER)
exact_mixed = hessian(mixed_band, [0.0])[0, 0]
assert abs(with_mixing - exact_mixed) < 2e-5
assert abs(diagonal_only - exact_mixed) > 1e-3

# Part 2: polar coupling, rough typical GaN parameters
mass_bare, phonon_meV = 0.20, 90.0
eps_inf, eps_static, gap_eV, temperature = 5.3, 9.5, 3.4, 300.0
charge, hbar = const.e, const.hbar
mass_SI = mass_bare * const.m_e
phonon_J = phonon_meV * 1e-3 * charge
screening = 1 / eps_inf - 1 / eps_static
alpha = (charge**2 / (4 * np.pi * const.epsilon_0 * hbar)
         * np.sqrt(mass_SI / (2 * phonon_J)) * screening)
q_unit = np.sqrt(2 * mass_SI * phonon_J) / hbar
# Static attraction 2|V_q|^2/(hbar omega_LO), times volume and q^2
attraction = 2 * (4 * np.pi * alpha * phonon_J**2 / q_unit) / phonon_J
assert np.isclose(attraction, charge**2 / const.epsilon_0 * screening)

nodes, weights = np.polynomial.legendre.leggauss(240)
theta = (nodes + 1) * np.pi / 4
q_grid = np.tan(theta)[:, None]
q_weight = (weights * np.pi / 4 / np.cos(theta)**2)[:, None]
mu_grid, mu_weight = np.polynomial.legendre.leggauss(48)


def parabolic(perp2, kz):
    return perp2 + kz**2


def sigma_quadrature(k, kappa2, dispersion=parabolic):
    """Phonon sum over q; k along z; the q^2 of d3q cancels the coupling."""
    energy = dispersion(q_grid**2 * (1 - mu_grid**2), k - q_grid * mu_grid)
    return -alpha / np.pi * np.sum(q_weight * mu_weight / (kappa2 + energy))


def sigma_closed(k, kappa2):
    kappa = np.sqrt(kappa2 + 0j)
    return -alpha * np.arctan(k / kappa) / k


for k_test, kappa2_test in [(0.3, 1.0), (0.8, 0.7), (1.4, 1.9),
                            (0.7, -1 - 0.3j)]:
    assert abs(sigma_quadrature(k_test, kappa2_test)
               - sigma_closed(k_test, kappa2_test)) < 1e-6


def dyson_energy(k, shift):
    def mismatch(energy):
        return energy - k**2 - sigma_quadrature(k, 1 + shift - energy)
    return brentq(mismatch, -5.0, min(k**2, 0.98 + shift), xtol=1e-14)


def band_ratio(shift, step=0.02):
    """m_bare/m* from the curvature of the solved quasiparticle band."""
    return (dyson_energy(step, shift) - dyson_energy(0.0, shift)) / step**2


e_min = dyson_energy(0.0, -alpha)
assert abs(e_min + alpha) < 1e-8
z_polar = 1 / (1 + alpha / 2)
sigma_part = alpha / 3
ratio = z_polar * (1 + sigma_part)
ratio_band = band_ratio(-alpha)
assert abs(ratio - ratio_band) < 1e-4


def ratio_from_derivatives(dispersion, step=0.01):
    def sigma(k, kappa2):
        return sigma_quadrature(k, kappa2, dispersion)
    sigma_curve = (sigma(step, 1.0) - 2 * sigma(0.0, 1.0)
                   + sigma(-step, 1.0)) / step**2
    sigma_slope = (sigma(0.0, 1 - step) - sigma(0.0, 1 + step)) / (2 * step)
    bare_curve = 2 * dispersion(0.0, step) / step**2
    return (1 + sigma_curve / bare_curve) / (1 - sigma_slope), \
        sigma_curve, sigma_slope


ratio_check, curve_check, slope_check = ratio_from_derivatives(parabolic)
assert abs(curve_check - 2 * alpha / 3) < 2e-4
assert abs(slope_check + alpha / 2) < 2e-4
assert abs(ratio_check - ratio) < 2e-4

# Sensitivity to the one-phonon treatment
ratio_unshifted = band_ratio(0.0)
e_unshifted = dyson_energy(0.0, 0.0)
cube = (1 - e_unshifted)**1.5
assert abs(ratio_unshifted - (1 + alpha / (3 * cube))
           / (1 + alpha / (2 * cube))) < 1e-4
h = 0.02
ratio_shell = 1 + (sigma_quadrature(h, 1 - h**2)
                   - sigma_quadrature(0.0, 1.0)) / h**2
assert abs(ratio_shell - (1 - alpha / 6)) < 1e-4

# Bare-band shape
gap = gap_eV * 1e3 / phonon_meV


def nonparabolic(perp2, kz):
    k2 = perp2 + kz**2
    return 2 * k2 / (1 + np.sqrt(1 + 4 * k2 / gap))


def anisotropic(perp2, kz):
    return perp2 + kz**2 / 1.1


ratio_nonpar = ratio_from_derivatives(nonparabolic)[0]
ratio_aniso = ratio_from_derivatives(anisotropic)[0]
interband = (alpha / gap)**2

# Temperature, doping and field
thermal_J = const.k * temperature
occupation = 1 / np.expm1(phonon_J / thermal_J)
kappa_absorb = -1j
strength = 1 + occupation + occupation / kappa_absorb**3
ratio_warm = ((1 + alpha * strength / 3) / (1 + alpha * strength / 2)).real
# Absorption width at k = 0: closed form against the complex phonon sum
eta = 0.1
assert abs(sigma_quadrature(0.0, -1 - 1j * eta)
           + alpha / np.sqrt(-1 - 1j * eta)) < 1e-5
width_meV = 2 * alpha * occupation * phonon_meV
lifetime = hbar / (width_meV * 1e-3 * charge)
mass_star = mass_bare / ratio
mobility = charge * lifetime / (mass_star * const.m_e) * 1e4
thermal_energy = 1.5 * thermal_J / phonon_J
k_thermal = np.sqrt(thermal_energy / ratio)
band_deviation = (dyson_energy(k_thermal, -alpha) - e_min) / thermal_energy - 1
density_states = 2 * (mass_star * const.m_e * thermal_J
                      / (2 * np.pi * hbar**2))**1.5 * 1e-6
density_plasmon = ((phonon_J / hbar)**2 * const.epsilon_0 * eps_inf
                   * mass_SI / charge**2 * 1e-6)
field = (np.sqrt(2 * mass_star * const.m_e * phonon_J)
         / (charge * lifetime) * 1e-8)

print("EXACT MODEL (atomic units)")
print(f"bare minimum kx, ky: {k_bare[0]:.4f}, {k_bare[1]:.4f} 1/bohr")
print(f"quasiparticle minimum: {k_min[0]:.4f}, {k_min[1]:.4f} 1/bohr")
print(f"Z from self-energy: {z_model:.5f}")
print(f"Z from eigenvector: {eigenvector[0]**2:.5f}")
print(f"bare inverse mass xx: {bare_hessian[0, 0]:.5f} 1/m_e")
print(f"Sigma curvature xx: {sigma_hessian[0, 0]:.5f} 1/m_e")
print(f"formula inverse mass xx: {short_min[0, 0]:.5f} 1/m_e")
print(f"diagonalized inverse mass xx: {exact_hessian[0, 0]:.5f} 1/m_e")
print(f"Z on bare term only, xx: {misread[0, 0]:.5f} 1/m_e")
print(f"away from minimum, short formula xx: {short_away[0, 0]:.5f} 1/m_e")
print(f"away, full second derivative xx: {full_away[0, 0]:.5f} 1/m_e")
print(f"away, diagonalized xx: {exact_away[0, 0]:.5f} 1/m_e")
print(f"mixed bands, diagonal formula: {diagonal_only:.5f} 1/m_e")
print(f"mixed bands, with off-diagonal: {with_mixing:.5f} 1/m_e")
print(f"mixed bands, diagonalized: {exact_mixed:.5f} 1/m_e")
print("POLAR ELECTRON, ROUGH GaN PARAMETERS")
print(f"bare mass: {mass_bare:.2f} m_e")
print(f"phonon energy: {phonon_meV:.1f} meV")
print(f"dielectric constants: {eps_inf:.1f}, {eps_static:.1f}")
print(f"gap: {gap_eV:.1f} eV")
print(f"alpha: {alpha:.4f}")
print(f"length unit: {1e9 / q_unit:.3f} nm")
print(f"band-edge shift, no zone cutoff: {e_min * phonon_meV:.2f} meV")
print(f"Z: {z_polar:.4f}")
print(f"Sigma curvature / bare curvature: {sigma_part:.4f}")
print(f"m_bare/m*, formula: {ratio:.5f}")
print(f"m_bare/m*, solved band: {ratio_band:.5f}")
print(f"m*/m_bare: {1 / ratio:.4f}")
print(f"m*: {mass_star:.4f} m_e")
print(f"m*/m_bare, Z alone: {1 / z_polar:.4f}")
print("NEGLECTED EFFECTS")
print(f"m*/m_bare, unshifted internal band: {1 / ratio_unshifted:.4f}")
print(f"m*/m_bare, on-shell energy: {1 / ratio_shell:.4f}")
print(f"m*/m_bare, nonparabolic bare band, unit overlaps: {1 / ratio_nonpar:.4f}")
print(f"m*/m_bare, heavy axis, 10% anisotropy: {1 / ratio_aniso:.4f}")
print(f"interband, second-order off-diagonal term only, relative: {interband:.1e}")
print(f"temperature: {temperature:.0f} K")
print(f"phonon occupation: {occupation:.4f}")
print(f"m*/m_bare at temperature: {1 / ratio_warm:.4f}")
print(f"absorption linewidth: {width_meV:.2f} meV")
print(f"lifetime: {lifetime * 1e12:.3f} ps")
print(f"band-bottom mobility scale: {mobility:.0f} cm2/Vs")
print(f"energy 1.5 kT: {thermal_energy * phonon_meV:.1f} meV")
print(f"band deviation from parabola there: {100 * band_deviation:.2f} %")
print(f"effective density of states: {density_states:.2e} cm^-3")
print(f"density for plasmon = phonon: {density_plasmon:.2e} cm^-3")
print(f"parabolic-band field for one phonon energy per lifetime: {field:.4f} MV/cm")
print("OK")
```

It prints:

```
EXACT MODEL (atomic units)
bare minimum kx, ky: -0.1039, 0.0115 1/bohr
quasiparticle minimum: -0.0172, 0.0507 1/bohr
Z from self-energy: 0.90512
Z from eigenvector: 0.90512
bare inverse mass xx: 0.99483 1/m_e
Sigma curvature xx: 0.04555 1/m_e
formula inverse mass xx: 0.94168 1/m_e
diagonalized inverse mass xx: 0.94168 1/m_e
Z on bare term only, xx: 0.94600 1/m_e
away from minimum, short formula xx: 1.01855 1/m_e
away, full second derivative xx: 0.97125 1/m_e
away, diagonalized xx: 0.97125 1/m_e
mixed bands, diagonal formula: 0.94721 1/m_e
mixed bands, with off-diagonal: 0.93502 1/m_e
mixed bands, diagonalized: 0.93502 1/m_e
POLAR ELECTRON, ROUGH GaN PARAMETERS
bare mass: 0.20 m_e
phonon energy: 90.0 meV
dielectric constants: 5.3, 9.5
gap: 3.4 eV
alpha: 0.4587
length unit: 1.455 nm
band-edge shift, no zone cutoff: -41.28 meV
Z: 0.8134
Sigma curvature / bare curvature: 0.1529
m_bare/m*, formula: 0.93782
m_bare/m*, solved band: 0.93781
m*/m_bare: 1.0663
m*: 0.2133 m_e
m*/m_bare, Z alone: 1.2293
NEGLECTED EFFECTS
m*/m_bare, unshifted internal band: 1.0427
m*/m_bare, on-shell energy: 1.0828
m*/m_bare, nonparabolic bare band, unit overlaps: 1.0745
m*/m_bare, heavy axis, 10% anisotropy: 1.0654
interband, second-order off-diagonal term only, relative: 1.5e-04
temperature: 300 K
phonon occupation: 0.0317
m*/m_bare at temperature: 1.0681
absorption linewidth: 2.62 meV
lifetime: 0.251 ps
band-bottom mobility scale: 2071 cm2/Vs
energy 1.5 kT: 38.8 meV
band deviation from parabola there: -1.45 %
effective density of states: 2.47e+18 cm^-3
density for plasmon = phonon: 6.23e+18 cm^-3
parabolic-band field for one phonon energy per lifetime: 0.0186 MV/cm
OK
```
